# The hidden clause in Pippard's curvature formula: $\rho$ must stay constant across the effective strip

**Beside the formula itself.** A metal fills $z>0$, the field points along $x$, and fields vary as $e^{iqz-i\omega t}$ with $q>0$. In SI units, with both spins counted, the extreme anomalous limit reads

$$\sigma_{xx}(q)=\frac{e^2}{4\pi^2\hbar q}\sum\int|\rho|\,dk_y .$$

Here $\rho$ is the radius of curvature of the section $k_y=\text{const}$ of the Fermi surface, and the sum runs over the points of the section where $v_z=0$. The clause examined below is that $\rho$ is constant over the strip of electrons that carry the current. A flat facet breaks it.

**Beside "the effective electrons".** The Boltzmann equation with a relaxation time $\tau$, taken for $\omega\tau\to0$, gives

$$\sigma_{xx}=\frac{e^2}{4\pi^3\hbar}\int\frac{dS}{v}\,\frac{v_x^2\tau}{1+iqv_z\tau}.$$

Let $w=\sqrt{v_x^2+v_z^2}$, $v_x=w\cos\theta$, $v_z=w\sin\theta$. The surface element obeys $dS/v=dk_y\,ds/w$, and the arc length of the section is $ds=|\rho|\,d\theta$. Take a closed convex section with inversion symmetry and with $l=w\tau$ constant along it. The imaginary parts at $\theta$ and $\theta+\pi$ cancel, so that with $Q=ql$

$$\sigma_{xx}=\frac{e^2}{4\pi^3\hbar}\int dk_y\,l\,J,\qquad J=\oint\frac{|\rho|\cos^2\theta}{1+Q^2\sin^2\theta}\,d\theta .$$

The prefactor can be checked at $q=0$: a circular cylinder of radius $k$ and density $n$ gives $ne^2l/(\hbar k)$, the Drude value.

**Beside "take $\rho$ outside the integral".** This is where the clause enters. For large $Q$ the weight is concentrated near $\theta=0$ and $\theta=\pi$, in strips of angular width about $1/Q$. If $\rho$ keeps its central value there, each strip gives $|\rho|\int_{-\infty}^{\infty}d\theta/(1+Q^2\theta^2)=\pi|\rho|/Q$. The factor $l$ cancels and Pippard's formula follows. The condition is therefore that $1/Q$ be small compared with the angle over which $\rho$ changes; $Q\gg1$ alone does not ensure this.

**Beside "hexagonal cylinder".** As a model for PdCoO$_2$, assume a Fermi surface that is a hexagonal cylinder with its axis along $y$ and two facets facing $\pm x$. On a perfectly flat facet a finite arc length belongs to a single $\theta$, and $\rho$ is infinite. Let the facets be slightly bowed:

$$\rho(\theta)=k_m\frac{\sinh6\delta}{\cosh6\delta-\cos6\theta}=k_m\Big[1+2\sum_{n\ge1}e^{-6n\delta}\cos6n\theta\Big].$$

The perimeter is $2\pi k_m$, and the curve closes because the series has no first harmonic. For small $\delta$ the peak at $\theta=0$ is $k_m\delta/[3(\delta^2+\theta^2)]$, so $\delta$ measures the spread of the facet's normals. The central value is $\rho_0=k_m\coth3\delta$.

**Beside "the correction is small": do the integral.** Use

$$\frac{\cos^2\theta}{1+Q^2\sin^2\theta}=\frac1{Q^2}\Big[\frac{1+Q^2}{1+Q^2\sin^2\theta}-1\Big],$$

$$\frac1{1+Q^2\sin^2\theta}=\frac{1}{\sqrt{1+Q^2}}\Big[1+2\sum_{m\ge1}e^{-2m\alpha}\cos2m\theta\Big],\quad \sinh\alpha=\frac1Q .$$

In the product with $\rho$, orthogonality keeps the terms $m=3n$. Their sum is a geometric series:

$$J=\frac{2\pi k_m}{Q^2}\Big[\sqrt{1+Q^2}\,\coth3(\delta+\alpha)-1\Big].$$

The facet's spread $\delta$ and the strip's width $\alpha$ add. Pippard's formula sets $\alpha=0$ in that sum. Expanding at fixed $\delta$ with $\alpha\simeq1/Q$,

$$J=\frac{2\pi\rho_0}{Q}\Big[1-\frac bQ+\dots\Big],\qquad b=\frac{6}{\sinh6\delta}+\tanh3\delta .$$

For a round section ($\delta\to\infty$) $b=1$. For nearly flat facets $b\to1/\delta$, and the requirement becomes $ql\delta\gg1$.

**Beside "hence $\mathrm{Re}\,Z\propto\omega^{2/3}$".** Let $Z=E_x(0)/H_y(0)$, neglect the displacement current, and let the surface reflect electrons specularly. The field continued evenly to $z<0$ obeys $E''+i\omega\mu_0J_x=2E'(0^+)\delta_D(z)$, where $J_x$ is the current density and $\delta_D$ the Dirac function. With $E'=i\omega\mu_0H_y$ this gives

$$Z=-\frac{2i\omega\mu_0}{\pi}\int_0^\infty\frac{dq}{q^2-i\omega\mu_0\sigma_{xx}(q)} .$$

Write Pippard's conductivity as $A/q$ and put $g^3=\omega\mu_0A$. With $c=ge^{-i\pi/6}$ the integral is $\int_0^\infty q\,dq/(q^3+c^3)=2\pi/(3\sqrt3\,c)$, hence

$$Z_\infty=\frac{4\omega\mu_0}{3\sqrt3\,g}e^{-i\pi/3},\qquad R_\infty=\mathrm{Re}\,Z_\infty=\frac{2\omega\mu_0}{3\sqrt3\,g}.$$

Since $A\propto\int|\rho|\,dk_y$, this is the familiar $\omega^{2/3}\left(\int|\rho|\,dk_y\right)^{-1/3}$.

Now insert $\sigma_{xx}=(A/q)(1-b/ql)$. To first order the integral grows by $(bc^3/l)\int_0^\infty dq/(q^3+c^3)^2=4\pi b/(9\sqrt3\,lc^2)$. Therefore

$$Z=Z_\infty\Big[1+\frac{2b}{3gl}e^{i\pi/6}\Big],\qquad R=R_\infty\Big[1+\frac{2b}{\sqrt3\,gl}\Big].$$

The correction raises the resistance. It varies as $\omega^{-1/3}$ and brings back $l=w\tau$, so at this order $R$ depends on both the relaxation time and the Fermi velocity.

**Beside "for a real facet": put in sizes.** All parameters of the model are assumed: $k_m$ = 10 nm$^{-1}$, layer repeat $d$ = 0.6 nm along $y$ (so $k_y$ spans $2\pi/d$), $l$ = 10000 nm and $w$ = 10⁶ m/s. At a frequency $\omega/2\pi$ of 10⁹ s$^{-1}$, $\omega\tau$ is 0.063, and the table keeps the limit $\omega\tau\to0$. Here $A=e^2\rho_0/(\pi\hbar d)$. The last column uses the closed form of $J$ in the integral for $Z$.

| assumed $\delta$ (rad) | $gl$ | $b$ | rise of $R$ over $R_\infty$, first order (%) | rise, full $J$ (%) |
|---|---|---|---|---|
| 0.2 | 26.7 | 4.51 | 19.5 | 17.2 |
| 0.1 | 32.7 | 9.72 | 34.3 | 30.0 |
| 0.05 | 40.9 | 19.9 | 56.0 | 48.2 |

The correction grows as the facets flatten, although $gl$ grows too. In all three rows the first-order resistance lies within a tenth of the full one.

**Beside "$\rho\to\infty$".** For $\delta\to0$ Pippard's formula gives $R_\infty\to0$. The closed form shows what replaces it: set $\delta=0$ first, then let $Q\to\infty$, and $J\to2\pi k_m/3$. The conductivity no longer depends on $q$:

$$\sigma_f=\frac{e^2k_ml}{3\pi\hbar d},\qquad R_f=\sqrt{\frac{\omega\mu_0}{2\sigma_f}} .$$

Electrons on the two facets facing $\pm x$ all have $v_z=0$ and stay at their depth, so they respond locally. The resistance then scales as $\omega^{1/2}l^{-1/2}$. At $\delta$ = 0.05 the uncorrected formula gives 0.776 of $R_f$, already below the flat-facet value. Pippard's limit thus requires $gl\gg b$, which for nearly flat facets means $gl\delta\gg1$.